Mean sound velocity and elastic Debye temperature

Three acoustic branches, each with a speed that depends on direction, can be condensed into one mean velocity v_m. Together with the number of atoms per volume n, it fixes the elastic Debye temperature:

θ_D = (h/k_B) (3n/4π)^(1/3) v_m
3/v_m³ = Σ_j ⟨1/v_j³⟩

Here j = 1, 2, 3 labels the branches, and ⟨ ⟩ is the average over all propagation directions. In an isotropic solid, with one longitudinal speed v_L and two equal transverse speeds v_T, the second line becomes 3/v_m³ = 1/v_L³ + 2/v_T³.

Conventions and starting point

Frequencies ω are angular, ħ = h/2π, and g(ω) is the number of vibrational modes per volume and per unit of ω. The count n includes every atom, so a crystal with two atoms per primitive cell has n equal to twice the number of cells per volume.

A plane wave of direction d (a unit vector), polarisation e and wave number k has ω = vk. Its speed follows from the Christoffel equation

M(d) e = ρv² e

where ρ is the density. For a cubic crystal with d along (d₁, d₂, d₃),

M_ii = C₁₁d_i² + C₄₄(1 − d_i²)
M_ij = (C₁₂ + C₄₄)d_i d_j for i ≠ j

The matrix is symmetric, so the three polarisations e_j can be chosen orthonormal. Mechanical stability of the cubic crystal, C₁₁ > |C₁₂|, C₁₁ + 2C₁₂ > 0 and C₄₄ > 0, makes all three values of ρv² positive.

Derivation 1: counting modes in a periodic box

Step 1. In a box of volume V with periodic boundaries, the allowed wave vectors have density V/(8π³) in k space.

Step 2. Branch j has frequencies below ω inside the surface k = ω/v_j(d). The enclosed volume is

∫dΩ (ω/v_j)³/3 = (4π/3) ω³ ⟨1/v_j³⟩

Step 3. Multiplying by 1/(8π³) and summing over branches gives the number of modes per volume below ω:

Z(ω) = (ω³/6π²) Σ_j ⟨1/v_j³⟩ = ω³/(2π²v_m³)

The cubes of the inverse speeds enter because a volume in k space is being counted. Differentiation gives

g(ω) = 3ω²/(2π²v_m³)

Step 4. A crystal with n atoms per volume has 3n modes per volume. The Debye spectrum continues the low-frequency law up to the frequency ω_D at which this number is reached:

ω_D³/(2π²v_m³) = 3n, so ω_D = (6π²n)^(1/3) v_m

Step 5. With θ_D = ħω_D/k_B and ħ = h/2π, the factor (6π²)^(1/3)/2π equals (3/4π)^(1/3). This gives the stated result.

Derivation 2: shaking one point, then measuring heat

This route finds g(ω) from the power that a small oscillating force feeds into the solid. It then obtains θ_D from the heat capacity, without a frequency cutoff.

Step 1: power in terms of modes. Let a large body have modes u_s(r) with frequencies ω_s, normalised by ∫ρ|u_s|² dV = 1. A force F cos ωt at point r drives the amplitude q of mode s with f = F·u_s(r). With a weak damping rate γ,

q̈ + γq̇ + ω_s²q = f cos ωt

and the mean absorbed power is

P_s = f²γω² / {2[(ω_s² − ω²)² + γ²ω²]}

The area under P_s as a function of ω is πf²/4 for every γ > 0. As γ tends to 0, P_s therefore becomes (π/4)f² δ(ω − ω_s).

Now add the powers for three perpendicular forces of equal amplitude F, and average over the position r in a body of uniform density. The normalisation gives

P_sum = πF² g(ω)/(4ρ)

Step 2: power in terms of waves. Let the body become infinite before γ tends to 0, so that no wave returns to the source. The point force can be split into plane sources by the identity

δ(r) = −(1/8π²) ∫dΩ δ″(d·r)

For each direction d and branch j, with s = d·r, this leaves a one-dimensional wave equation:

ẅ − v_j²w″ = −[F·e_j/(8π²ρ)] cos ωt δ″(s)

For the simpler source δ(s) cos ωt, the outgoing solution is

H = sin[ω(t − |s|/v_j)]/(2v_jω)

Hence w = −[F·e_j/(8π²ρ)] H″. The wave equation for H gives

H″ = −(ω²/v_j²)H − δ(s) cos ωt/v_j²

The last term gives a displacement in phase with the force, so its mean power is zero. This also holds when the force is spread over a region much smaller than the wavelength, which makes the term finite. At the source, the remaining part of w is

(F·e_j) ω sin ωt / [(4π)²ρv_j³]

Its velocity is in phase with the force. Multiplying by F·e_j cos ωt, averaging over time and summing over directions and branches gives

P = [ω²/(2(4π)²ρ)] ∫dΩ Σ_j (F·e_j)²/v_j³

For three perpendicular forces, the squares (F·e_j)² add up to F². Therefore

P_sum = [F²ω²/(8πρ)] Σ_j ⟨1/v_j³⟩ = 3F²ω²/(8πρv_m³)

Equating the two forms of P_sum gives g(ω) = 3ω²/(2π²v_m³).

Step 3: heat capacity. At temperature T a mode has thermal energy ħω/[exp(ħω/k_BT) − 1], apart from its constant zero-point energy. As T tends to 0, the modes that contribute lie in the linear range. With x = ħω/k_BT, the lattice heat capacity per volume is

C = [3k_B/(2π²)] (k_BT/ħv_m)³ ∫₀^∞ x⁴eˣ/(eˣ − 1)² dx

The integral is 4π⁴/15, so

C = (2π²/5) k_B (k_BT/ħv_m)³

Step 4: Debye temperature. The calorimetric Debye temperature is defined by writing the T³ term as

C = (12π⁴/5) n k_B (T/θ_D)³

Comparison gives θ_D³ = 6π²n(ħv_m/k_B)³, the same result as in Derivation 1.

What each route assumes

Both routes assume a harmonic, mechanically stable bulk crystal whose long acoustic waves obey ω = vk.

Derivation 1 also assumes periodic boundaries. Its Debye temperature is defined by continuing the quadratic g(ω) until all 3n modes are counted, including those that belong to optical branches in the real spectrum.

Derivation 2 uses no box quantisation and no cutoff. It assumes uniform density, a body large enough for waves not to return, vanishing damping and thermal equilibrium. Its heat capacity is that of the lattice alone. The elastic and calorimetric values agree in the limit T → 0, provided that the elastic constants, ρ and n are also taken in that limit.

Worked numbers for two rock-salt crystals

The first crystal is a model memory oxide, treated as bulk. Its assumed parameters are a lattice constant a = 4.2 Å, atomic masses of 24 and 16 amu, and low-temperature elastic constants C₁₁ = 300, C₁₂ = 100 and C₄₄ = 150 GPa.

The second is NaCl at 300 K. The compiled values are a = 5.64 Å (Wikipedia) and C₁₁ = 49.5, C₁₂ = 13.11 and C₄₄ = 12.66 GPa (X. Wang et al. 2016). The atomic masses are 22.990 and 35.453 amu.

The cubic cell of volume a³ contains four pairs of atoms, so n = 8/a³ and ρ = 4(m₁ + m₂)/a³, where m₁ and m₂ are the two atomic masses. Solving the Christoffel equation for each direction and averaging numerically gives:

Model oxide
- ρ = 3590 kg/m³
- n = 1.08 × 10²⁹ m⁻³
- v_m = 6560 m/s
- θ_D = 929 K

NaCl
- ρ = 2160 kg/m³
- n = 4.46 × 10²⁸ m⁻³
- v_m = 2880 m/s
- θ_D = 304 K

The NaCl result is an elastic Debye temperature for constants at 300 K, not the T → 0 value.

A shortcut is to put the cube-axis speeds v_L = √(C₁₁/ρ) and v_T = √(C₄₄/ρ) into the isotropic formula. It gives 994 K for the model oxide, which is too high, and 286 K for NaCl, which is too low. The directional average removes this error.

For the model oxide at 10 K, the T³ law gives a lattice heat capacity of 434 J/(m³ K), if the thermally excited waves lie in the linear range.

The atom count must be used consistently. Counting primitive cells instead of atoms halves n and divides θ_D by 2^(1/3), which gives 738 K for the model oxide. The ratio n/θ_D³ stays the same, and so does the predicted T³ heat capacity.